# Why a larger supersaturation need not speed up transport-limited growth

**Q:** I want GaAs to grow faster from the vapour. The layer grows because the gas is supersaturated, so I shall raise the supersaturation. At fixed temperature and gallium supply, more arsenic lowers the gallium pressure in equilibrium with the solid. The driving force goes up, and the growth rate must follow.

**A:** Your first step is right. Let us put it in numbers before testing the second. Treat the gas as ideal, and let $p$ be the partial pressure of gallium far from the surface. Equilibrium between the solid, Ga vapour and As$_4$ vapour requires

$$\mu_{\rm Ga}+\tfrac14\mu_{{\rm As}_4}=\mu_{\rm GaAs}.$$

Each gas has $\mu_j=\mu_j^\circ(T)+k_BT\ln p_j$, with pressures measured in a fixed unit. The solid's chemical potential depends on temperature alone to good accuracy here. Collecting the pressure terms gives

$$p_{\rm Ga}\,p_{{\rm As}_4}^{1/4}=K(T),\qquad p_{\rm eq}=K(T)\,p_{{\rm As}_4}^{-1/4}.$$

The free energy released when one Ga–As pair leaves the actual gas and joins the solid is

$$\Delta\mu=k_BT\ln\frac{p\,p_{{\rm As}_4}^{1/4}}{K}=k_BT\ln\frac{p}{p_{\rm eq}}.$$

Positive $\Delta\mu$ favours growth. What change in arsenic did you have in mind?

**Q:** A V/III ratio of 100 instead of 10, at 920 K, with 0.01 Torr of gallium in hydrogen at 76 Torr total.

**A:** The ratio counts arsenic atoms per gallium atom. If all the arsenic is As$_4$, its pressure is one quarter of the ratio times 0.01 Torr, so it rises from 0.025 to 0.25 Torr. The equilibrium pressure falls by a factor of $10^{1/4}=1.778$. (Part of the arsenic is As$_2$ at this temperature, up to about half at the lower ratio depending on the data used, which would raise the factor to at most about 2.) I take $10^{-7}$ Torr as a starting value, so it ends at $5.6\times10^{-8}$ Torr. This choice is on the high side and favours your argument: tabulated equilibrium data give roughly $5\times10^{-10}$ to $10^{-8}$ Torr, which would make $\Delta\mu$ about 1.1 to 1.3 eV. With $k_BT=0.0793$ eV,

$$\Delta\mu=0.0793\ln(10^5)=0.913\ {\rm eV}$$

becomes 0.958 eV, a rise of 5%.

**Q:** Then I expect about 5% more growth.

**A:** That would follow if the rate were proportional to $\Delta\mu$. To find out, we must follow the atoms. They first cross a gas layer of thickness $\delta$ and then enter the solid.

Take a steady, isothermal layer with a dilute gallium carrier of diffusivity $D$. No carrier is created or lost within the layer, so the flux $J$ is the same at every height and the pressure profile is linear. The number density is $p/k_BT$. If $p_i$ is the carrier pressure at the surface, Fick's law gives the flux towards the surface:

$$J=\frac{D}{\delta}\frac{p-p_i}{k_BT}=\frac{h(p-p_i)}{k_BT},\qquad h=\frac D\delta .$$

At the surface, atoms arrive and some leave again. For a Maxwell distribution, the arrival flux per unit density is

$$\int_0^\infty v\sqrt{\frac{m}{2\pi k_BT}}\,e^{-mv^2/2k_BT}\,dv
=\sqrt{\frac{m}{2\pi k_BT}}\,\frac{k_BT}{m}
=\sqrt{\frac{k_BT}{2\pi m}} .$$

Let a fraction $s$ be incorporated. The return flux must balance incorporation when $p_i=p_{\rm eq}$, and I assume that it does not depend on $p_i$. The net flux is then

$$J=\frac{k(p_i-p_{\rm eq})}{k_BT},\qquad k=s\sqrt{\frac{k_BT}{2\pi m}}.$$

Here $k$ is a velocity, while $k_B$ is Boltzmann's constant.

**Q:** The second equation contains $p_{\rm eq}$, as I said it should.

**A:** It does, but as a difference of pressures, whereas your driving force contains the logarithm of a ratio. Write the two pressure drops as

$$p-p_i=\frac{Jk_BT}{h},\qquad p_i-p_{\rm eq}=\frac{Jk_BT}{k}.$$

Adding them removes the unknown $p_i$:

$$J=\frac{p-p_{\rm eq}}{k_BT(1/h+1/k)}.$$

Each Ga–As pair adds a volume $\Omega$, so the growth rate is $R=\Omega J$. From the definition of $\Delta\mu$, $p_{\rm eq}=p\,e^{-\Delta\mu/k_BT}$. Therefore

$$R=R_0\left(1-e^{-\Delta\mu/k_BT}\right),\qquad
R_0=\frac{\Omega p}{k_BT(1/h+1/k)}.$$

At fixed $T$, $p$, $h$ and $k$, raising $\Delta\mu$ does increase $R$, but $R$ cannot pass $R_0$. Even removing the equilibrium pressure altogether gives a relative gain of

$$\frac{R_0}{R}-1=\frac{p}{p-p_{\rm eq}}-1=\frac{p_{\rm eq}}{p-p_{\rm eq}} .$$

**Q:** How close to that ceiling am I already?

**A:** Take $D=25$ cm$^2$/s and $\delta=1$ cm, so $h=0.25$ m/s. With $s=0.1$ and the mass of a gallium atom, $k=13.2$ m/s. The surface velocity is 53 times the diffusion velocity, so this example is transport-limited.

The two resistances add to $1/0.25+1/13.2=4.08$ s/m, equivalent to a velocity of 0.245 m/s. The carrier density $p/k_BT$ is $1.05\times10^{20}$ m$^{-3}$, and $\Omega=0.0451$ nm$^3=4.51\times10^{-29}$ m$^3$. Hence

$$R_0=(4.51\times10^{-29})(1.05\times10^{20})(0.245)
=1.16\times10^{-9}\ {\rm m/s},$$

or 1.16 nm/s, which is 4.2 µm/h. Your starting rate lies below $R_0$ by a fraction $p_{\rm eq}/p=10^{-5}$. The change of V/III ratio yields

$$\frac{\Delta R}{R}=\frac{(10-5.6)\times10^{-8}}{10^{-2}}
=4.4\times10^{-6}.$$

You raised the driving force by 5% and the rate by about four parts in a million.

**Q:** Free energy is still being released. Where did the extra 0.046 eV per pair go, if it did not push atoms through the gas?

**A:** Split the total at the surface:

$$\Delta\mu=k_BT\ln\frac{p}{p_i}+k_BT\ln\frac{p_i}{p_{\rm eq}}.$$

The first term is dissipated in gallium diffusion, the second in incorporation. This split neglects the drop in arsenic pressure across the layer, which would shift the parts by a few thousandths of an eV. To find $p_i$, equate the two fluxes:

$$h(p-p_i)=k(p_i-p_{\rm eq})
\quad\Longrightarrow\quad
p_i=\frac{hp+kp_{\rm eq}}{h+k}.$$

As $p_{\rm eq}$ tends to zero, $p_i$ tends to $hp/(h+k)$, not to zero. The diffusion part therefore has a ceiling,

$$k_BT\ln\frac{p}{p_i}\longrightarrow k_BT\ln\left(1+\frac kh\right)=0.316\ {\rm eV}.$$

It was already at 0.316 eV before you added arsenic. Within this split, the surface part rises from 0.597 to 0.642 eV and takes nearly all of the increase.

**Q:** Then the surface is being driven harder. Why does it not take up atoms faster?

**A:** Its net uptake is an incorporation flux proportional to $p_i$ minus a return flux proportional to $p_{\rm eq}$. At the start, $p_i=1.86\times10^{-4}$ Torr, so the return flux is only about $5\times10^{-4}$ of the incorporation flux. Making a small loss smaller has little to offer.

Transport then removes most of even that benefit. Suppose $p_{\rm eq}$ drops by $\varepsilon$. If $p_i$ could stay fixed, the relative gain would be

$$\frac{\varepsilon}{p_i-p_{\rm eq}}
=\frac{\varepsilon}{p-p_{\rm eq}}\left(1+\frac kh\right),$$

because the formula for $p_i$ gives $p_i-p_{\rm eq}=h(p-p_{\rm eq})/(h+k)$. For your change this is $2.4\times10^{-4}$. But a faster uptake depletes the gas next to the surface, and $p_i$ falls until the supply matches it. The steady gain is $\varepsilon/(p-p_{\rm eq})$, smaller by the factor $1+k/h=54$. That returns us to $4.4\times10^{-6}$.

**Q:** So a rate that no longer responds to $p_{\rm eq}$ tells me that transport is in control?

**A:** No. In this linear model the factor $1-p_{\rm eq}/p$ is present for any ratio $k/h$. If the surface were slow, $k\ll h$, the rate would still level off, at $\Omega kp/k_BT$. Insensitivity to $p_{\rm eq}$ shows only that $p_{\rm eq}$ is far below $p$; it does not identify the slow step.

Transport control also limits what a faster surface can gain. Extra arsenic might alter the surface and change $k$ itself. Since $p_i$ cannot be negative, the diffusion equation still imposes

$$R\leq\frac{\Omega hp}{k_BT}=R_0\left(1+\frac hk\right)=1.18\ {\rm nm/s}.$$

That is 1.9% above the present rate. In the isothermal layer, with $h$, $p$ and $T$ fixed, no improvement of the surface reaction can gain more. Losses are not limited in this way: if $k$ fell tenfold the rate would drop by 14%, and if it fell a hundredfold, by 65%. With a slow surface, any change in $k$ matters a great deal.

**Q:** Yet I know that growth stops at zero supersaturation. There must be a region where my rule works.

**A:** There is, close to equilibrium. For $\Delta\mu\ll k_BT$, expand the exponential:

$$1-e^{-\Delta\mu/k_BT}\simeq\frac{\Delta\mu}{k_BT},
\qquad R\simeq R_0\frac{\Delta\mu}{k_BT}.$$

Here the rate is proportional to the driving force, because for $p$ close to $p_{\rm eq}$ the logarithm $\ln(p/p_{\rm eq})$ is nearly $(p-p_{\rm eq})/p$. Holding $T$, $p$, $h$ and $k$ fixed, the model gives:

| $p_{\rm eq}/p$ | $\Delta\mu$ (eV) | $R/R_0$ |
|---|---|---|
| 0.9 | 0.008 | 0.10 |
| 0.5 | 0.055 | 0.50 |
| 0.1 | 0.183 | 0.90 |
| $10^{-2}$ | 0.365 | 0.99 |
| $10^{-5}$ | 0.913 | 0.99999 |

The upper rows illustrate the formula; you cannot reach them by removing arsenic at 920 K and 0.01 Torr of gallium. By the mass-action law, even $p_{\rm eq}/p=10^{-2}$ would need an As$_4$ pressure of $2.5\times10^{-14}$ Torr, but the solid would not survive that far. Once $p_{\rm eq}$ reaches the vapour pressure of liquid gallium, about $3\times10^{-7}$ Torr, GaAs decomposes into liquid gallium and arsenic vapour, so $p_{\rm eq}/p$ cannot exceed about $3\times10^{-5}$ here. To come close to equilibrium with your arsenic supply, you would have to lower $p$ towards $10^{-7}$ Torr. At $p=2\times10^{-7}$ Torr the rate is already about a hundred thousand times below yours.

Within the formula, lowering $p_{\rm eq}/p$ from 0.5 to 0.1 multiplies the rate by 1.8. Below $10^{-2}$, at most about 1% remains to be gained. That point corresponds to $\Delta\mu=k_BT\ln100=4.6\,k_BT$, and your conditions lie far beyond it.

**Q:** But if I feed in more gallium, both the supersaturation and the growth rate rise. Is that not evidence for my rule, even far from equilibrium?

**A:** It shows that the two can rise together. Compare two ways of producing the same increase in $\Delta\mu$. You divided $p_{\rm eq}$ by 1.778. Now leave $p_{\rm eq}$ alone and multiply $p$ by 1.778, to 0.0178 Torr, with $T$, $h$ and $k$ unchanged. The ratio $p/p_{\rm eq}$, and so $\Delta\mu$, is the same in both cases. The rates are

$$1.16\ {\rm nm/s}\quad\text{(lower }p_{\rm eq}),\qquad
2.06\ {\rm nm/s}\quad\text{(higher }p).$$

The second route works because it supplies more atoms: $R$ is proportional to $p-p_{\rm eq}$. Equal driving forces with different rates mean that $\Delta\mu$ alone does not determine the rate.

**Q:** Could a larger driving force even go with slower growth?

**A:** Yes. Cool the surface and gas layer by 50 K, to 870 K, keeping the partial pressures, total pressure, layer thickness and $s$ fixed. For a constant evaporation enthalpy $\Delta H$ per pair, the van 't Hoff equation $d\ln p_{\rm eq}/dT=\Delta H/k_BT^2$ integrates to

$$\ln\frac{p_{\rm eq}(T_2)}{p_{\rm eq}(T_1)}
=-\frac{\Delta H}{k_B}\left(\frac1{T_2}-\frac1{T_1}\right).$$

With a rough $\Delta H=4$ eV, the right side is $-2.90$, and $p_{\rm eq}$ falls to $5.5\times10^{-9}$ Torr. The driving force grows from 0.91 to 1.08 eV.

The supply changes the other way. I take $D\propto T^{1.7}$ at fixed total pressure. Since the transport-limited flux is proportional to $D/T$, it varies as $T^{0.7}$, which by itself gives a fall of 3.8%. The small surface resistance $k_BT/k\propto T^{1/2}$ decreases on cooling and offsets a little of this. The full model gives a fall of 3.7%, from 1.16 to 1.12 nm/s. This assumes that the surface reaction stays fast; if cooling also reduced $s$, growth would slow further.

**Q:** A change of four parts in a million is absurdly small. Surely a real reactor has larger effects than that.

**A:** It does, and they must be kept apart from the question about $p_{\rm eq}$. Adding arsenic also changes the gas. If the carrier diffuses ten times more slowly in As$_4$ than in hydrogen, a rough estimate, then adding the diffusive resistances in proportion to mole fraction gives a 2.5% fall in rate. That is thousands of times larger than the gain from $p_{\rm eq}$, and of opposite sign.

Arsenic is also consumed. With an As$_4$ diffusivity 0.6 times that of the carrier, its surface pressure at the lower V/III ratio is 16% below the far value. Solving both diffusion problems together changes the gain from $4.4\times10^{-6}$ to $4.8\times10^{-6}$. The bulk flow caused by gallium uptake alone corrects the flux by about $7\times10^{-5}$. That also exceeds your gain, but it is present at both V/III ratios.

**Q:** And the hot surface? The gas above it is not at one temperature.

**A:** This is the largest correction I have estimated. Let $z$ be the height above the surface and $\alpha$ the thermal diffusion factor, positive when the heavy carrier is driven towards the cold gas. For a dilute carrier at constant total pressure, the flux towards the surface is

$$J=\frac{D}{k_BT}\left(\frac{dp}{dz}+\alpha p\frac{d\ln T}{dz}\right).$$

Multiplying by $k_BT\,T^\alpha/D$ turns the bracket into a single derivative:

$$\frac{d}{dz}\left(pT^\alpha\right)=J\,\frac{k_BT\,T^\alpha}{D}.$$

Integrate from the surface at $T_w$ to the far gas at $T_f$, and divide by $T_w^\alpha$. The pressure difference $p-p_i$ is replaced by $p(T_f/T_w)^\alpha-p_i$, and the diffusive resistance by an integral that does not contain $p_{\rm eq}$.

For a linear fall from 920 to 300 K, the rate is 0.71 of the isothermal value without thermal diffusion, and 0.37 of it with a rough $\alpha=1$. In the latter case the gain from lowering $p_{\rm eq}$ is multiplied by $920/300$, to $1.3\times10^{-5}$. The absolute rate has changed by more than a factor of two, while the response to $p_{\rm eq}$ remains negligible.

The cooling example is more delicate. If the surface is cooled by 50 K while the far gas stays at 300 K, the rate falls by 2.3% without thermal diffusion but rises by 1.3% with $\alpha=1$. The fall of 3.7% belongs to the isothermal layer.

**Q:** How far should I trust these numbers for an actual GaAs reactor?

**A:** The temperature, total pressure, V/III ratios and a rate of a few micrometres per hour lie in the usual range for metal-organic vapour-phase epitaxy of GaAs. The values of $D$, $\delta$, $s$ and $p_{\rm eq}$ are rough. Above a heated surface the gas layer is not isothermal, and this could lower 4.2 µm/h to about 1.6 µm/h. Gas depletion matters too: for a 5 cm susceptor, a 2 cm channel and gas at 1 m/s, the isothermal model gives a mean rate 0.75 times that at the inlet. Real precursors arrive as molecules and fragments, which I have replaced by one carrier that behaves as gallium vapour. Free gallium atoms at 0.01 Torr and 920 K would condense into droplets, because the vapour pressure of liquid gallium is only about $3\times10^{-7}$ Torr. The carrier therefore stands for gallium still bound in molecules, and the 0.913 eV is an illustration, not the driving force of a real precursor mixture. If decomposition at the surface is slow, the transport-limited formula does not apply.

The conclusion about $p_{\rm eq}$ is much less delicate. Were $p_{\rm eq}$ a hundred times larger than I assumed, removing it entirely would still gain only about 0.1% in the isothermal model. Even that is out of reach: for stable GaAs, $p_{\rm eq}$ cannot exceed the vapour pressure of liquid gallium, which caps the gain near $3\times10^{-5}$.

**Q:** Then to grow faster under these conditions, I should leave the arsenic supply as it is and increase the gallium supply, or thin the gas layer.

**A:** Yes, while arsenic remains in excess at the surface itself, not only in the far gas, and the surface reaction can keep up. Both changes raise the ceiling $\Omega hp/k_BT$. Whether the crystal stays good at the higher rate is a separate question, which this model does not answer. The numerical output below includes a case with more gallium. For a thinner layer, the isothermal formula gives a local rate 1.96 times as high when $\delta$ is halved and the far gas is unchanged. Averaged over the 5 cm susceptor above, with the same total gas flow through the channel, the gain is only a factor of 1.53, because the gas is depleted sooner. How you thin the layer also matters. At this low pressure its thickness is set largely by the channel height. If you halve both the channel and the layer but keep the gas speed, only half as much gallium enters, and the same model gives no gain in the mean rate. These figures assume a layer of uniform thickness and are optimistic. Solving diffusion across the whole isothermal channel, halving its height raises the mean rate by only about 1.3 to 1.35 at the same total flow, and lowers it by about 20% at the same gas speed.

## Computed results

```
Temperature: 920 K; total pressure: 76 Torr
Ga carrier pressure: 0.01 Torr
Diffusivity: 25.0 cm2/s; layer: 1.0 cm
Lattice constant: 0.565 nm
Volume per Ga-As pair: 0.04509 nm3
Carrier mass: 69.7 u
Sticking coefficient: 0.10
Thermal energy kT: 0.07928 eV
Diffusion velocity h: 0.2500 m/s
Surface velocity k: 13.216 m/s; k/h: 52.86
Rate R0: 1.1612 nm/s
Pure transport ceiling: 1.1832 nm/s
R0 below transport ceiling by: 1.86 percent
V/III | As4 Torr | p_eq Torr | dmu eV | rate nm/s
10 | 0.025 | 1.000e-07 | 0.9127 | 1.161220
100 | 0.250 | 5.623e-08 | 0.9584 | 1.161225
Rate at low V/III: 4.180 um/h
Equilibrium pressure reduction factor: 1.7783
Driving force increase: 0.04564 eV
Relative driving force increase: 5.00 %
Relative rate gain: 4.377e-06
Largest possible gain from p_eq to zero: 1.000e-05
Surface carrier pressure, low V/III: 1.8575e-04 Torr
Surface carrier pressure, high V/III: 1.8571e-04 Torr
Transport part of dmu: 0.31600 eV (low V/III)
Transport part of dmu: 0.31602 eV (high V/III)
Transport part upper limit: 0.31605 eV
Surface part of dmu: 0.59674 eV (low V/III)
Surface part of dmu: 0.64235 eV (high V/III)
Share of extra dmu spent at surface: 99.960 %
Raise p instead, to: 0.01778 Torr
Rate after raising p: 2.0650 nm/s
Cooling to 870 K: p_eq = 5.504e-09 Torr
Evaporation enthalpy: 4.0 eV; D power: 1.7
After cooling: dmu = 1.0805 eV
After cooling: rate = 1.1180 nm/s
Rate change on cooling: -3.72 %
Scan at fixed T and p: p_eq/p | dmu eV | R/R0
9e-01 | 0.0084 | 0.1000000
5e-01 | 0.0550 | 0.5000000
1e-01 | 0.1825 | 0.9000000
1e-02 | 0.3651 | 0.9900000
1e-03 | 0.5476 | 0.9990000
1e-05 | 0.9127 | 0.9999900
1e-07 | 1.2778 | 0.9999999
Arsenic depletion at low V/III: 16.4 %
Rate gain with arsenic depletion: 4.810e-06
Rate change including As4 drag: -2.54 %
Far gas 300 K: rate factor 0.712
With thermal diffusion factor 1.0: 0.371
Rate gain with thermal diffusion: 1.342e-05
Stefan-flow relative correction: 6.58e-05
Susceptor 5 cm, channel 2 cm, gas 1.0 m/s
Mean/inlet rate after gas depletion: 0.747
```
